**Stress and dilute nitrogen solubility: numerical tests**

The program tests $y/y_0=\exp(V\sigma_h/k_BT)$, where $y$ and $y_0$ are the stressed and stress-free site fractions, $V$ is the relaxed volume per added nitrogen atom, and $\sigma_h$ is the mean stress, positive in tension. It asserts that the odd-in-stress insertion energies of relaxed spring crystals agree with their zero-stress expansion, for an fcc site and for one orientation of a bcc site. Explicit sums over atom number and integration over volume test the solubility law, its site-blocking form and the equivalent N$_2$ pressure ratio. A separate sum tests the Lambert-function result for a layer clamped in its plane. For the illustrative steel inputs at 700 K and a mean stress of 0.20 GPa, the output gives a solubility factor of 1.18. Including nitrogen's own stress in a clamped layer lowers it to 1.14. The remaining output sizes trapping, stiffness, gas-pressure and diffusion effects. The diffusion length rests on an assumed diffusivity that is probably well above that of dilute nitrogen in austenite at 700 K. The spring crystals are mechanical models and not calculations of steel.

## Numerical check

```python
"""Stress dependence of dilute interstitial nitrogen solubility.

Result under test: y(stress)/y(0) = exp(V*s_h/(kB*T)).
y   : nitrogen atoms per interstitial site, dilute
V   : relaxed volume change per added nitrogen atom
s_h : mean stress, one third of the trace, tension positive
The nitrogen reservoir has a chemical potential independent of stress.
Tests use relaxed spring crystals and explicit statistical sums.
Internal units: eV and nm for the steel example, eV and angstrom
for the spring crystals. Spring crystals are models, not steel.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln, lambertw, logsumexp

KB = const.k / const.e                    # eV/K
GPA_NM = 1e9 * 1e-27 / const.e            # eV/nm^3 in one GPa
GPA_ANG = GPA_NM / 1000.0                 # eV/angstrom^3 in one GPa


class SpringCrystal:
    """Periodic springs, with three free normal strains of the cell.

    Shell entries are (distance/a, stiffness, rest length/a).
    """

    def __init__(self, a, basis, host_shells, site=None, site_shells=()):
        repeats = 3
        cells = np.array(list(product(range(repeats), repeat=3)), float)
        points = (cells[:, None] + np.array(basis)[None]).reshape(-1, 3)
        host_count = len(points)
        if site is not None:
            points = np.vstack([points, site])
        first, second = np.triu_indices(len(points), 1)
        delta = points[second] - points[first]
        delta -= repeats * np.round(delta / repeats)
        distance = np.linalg.norm(delta, axis=1)
        to_site = second >= host_count
        chosen, stiffness, rest = [], [], []
        for shells, group in ((host_shells, ~to_site),
                              (site_shells, to_site)):
            for shell_distance, spring, rest_length in shells:
                found = np.where(
                    group & (abs(distance - shell_distance) < 1e-6))[0]
                chosen.extend(found)
                stiffness.extend([spring] * len(found))
                rest.extend([rest_length * a] * len(found))
        chosen = np.array(chosen)
        self.k = np.array(stiffness)
        self.rest = np.array(rest)
        self.bond = a * delta[chosen]
        self.volume = (repeats * a)**3
        count = len(chosen)
        design = np.zeros((count, 3, 3 + 3 * len(points)))
        rows = np.arange(count)
        for axis in range(3):
            design[:, axis, axis] = self.bond[:, axis]
            design[rows, axis, 3 + 3 * second[chosen] + axis] += 1
            design[rows, axis, 3 + 3 * first[chosen] + axis] -= 1
        # One host atom is held to remove rigid translation.
        self.design = np.delete(design, [3, 4, 5], axis=2)

    def relax(self, stress):
        """Return minimum enthalpy and normal strains at a dead load."""
        stress = np.array(stress, float) * GPA_ANG
        size = self.design.shape[2]
        flat = self.design.reshape(-1, size)
        z = np.zeros(size)
        for _ in range(40):
            vector = self.bond + (flat @ z).reshape(-1, 3)
            length = np.linalg.norm(vector, axis=1)
            unit = vector / length[:, None]
            force = (self.k * (length - self.rest))[:, None] * unit
            gradient = flat.T @ force.ravel()
            gradient[:3] -= self.volume * stress
            outer = unit[:, :, None] * unit[:, None, :]
            side = 1 - self.rest / length
            block = self.k[:, None, None] * (
                outer + side[:, None, None] * (np.eye(3) - outer))
            hessian = flat.T @ np.matmul(block, self.design).reshape(-1, size)
            if np.max(abs(gradient)) < 1e-9:
                break
            z -= np.linalg.solve(hessian, gradient)
        assert np.max(abs(gradient)) < 1e-9
        assert np.linalg.eigvalsh(hessian)[0] > 0
        energy = 0.5 * np.sum(self.k * (length - self.rest)**2)
        return energy - self.volume * stress @ z[:3], z[:3]


def insertion_parts(host, filled, stress):
    """Odd and even parts in stress of the insertion enthalpy."""
    stress = np.array(stress, float)
    zero = filled.relax([0, 0, 0])[0] - host.relax([0, 0, 0])[0]
    plus = filled.relax(stress)[0] - host.relax(stress)[0]
    minus = filled.relax(-stress)[0] - host.relax(-stress)[0]
    return (plus - minus) / 2, (plus + minus) / 2 - zero


# Isotropic site: octahedral interstitial in an fcc spring crystal.
fcc_basis = [[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]
fcc_shells = [(np.sqrt(.5), 2.7, np.sqrt(.5))]
fcc_host = SpringCrystal(3.6, fcc_basis, fcc_shells)
fcc_filled = SpringCrystal(3.6, fcc_basis, fcc_shells,
                           [.5, .5, .5], [(.5, 6.0, .585)])
fcc_volumes = fcc_filled.volume * fcc_filled.relax([0, 0, 0])[1]
fcc_volume = fcc_volumes.sum()
hydro_odd, hydro_even = insertion_parts(fcc_host, fcc_filled, [.2] * 3)
uni_odd, uni_even = insertion_parts(fcc_host, fcc_filled, [.6, 0, 0])
fcc_expected = -fcc_volume * 0.2 * GPA_ANG
assert fcc_volume > 0
assert abs(hydro_odd / fcc_expected - 1) < 0.01
assert abs(uni_odd / fcc_expected - 1) < 0.01
assert abs(hydro_even / hydro_odd) < 0.05

# Directional site: one octahedral orientation in a bcc spring crystal.
bcc_basis = [[0, 0, 0], [.5, .5, .5]]
bcc_shells = [(np.sqrt(.75), 3.0, np.sqrt(.75)), (1.0, 2.0, 1.0)]
bcc_host = SpringCrystal(2.87, bcc_basis, bcc_shells)
bcc_filled = SpringCrystal(
    2.87, bcc_basis, bcc_shells, [.5, .5, 0],
    [(.5, 6.0, .625), (np.sqrt(.5), 4.0, np.sqrt(.5))])
bcc_volumes = bcc_filled.volume * bcc_filled.relax([0, 0, 0])[1]
bcc_shift = []
for direction in np.eye(3):
    odd, _ = insertion_parts(bcc_host, bcc_filled, .3 * direction)
    bcc_shift.append(odd)
bcc_shift = np.array(bcc_shift)
bcc_expected = -bcc_volumes * 0.3 * GPA_ANG
assert np.max(abs(bcc_shift - bcc_expected)) < .01 * max(abs(bcc_expected))
assert abs(bcc_shift[2] - bcc_shift[0]) > .2 * abs(bcc_shift[2])

# Illustrative inputs for dilute nitrogen in austenitic steel.
# The diffusivity is probably too high for such dilute nitrogen.
temperature = 700.0                       # K
lattice = 0.36                            # nm
partial_volume = 0.008                    # nm^3
fraction_zero = 0.001
biaxial_stress = 0.3                      # GPa
young, poisson = 170.0, 0.3               # GPa, dimensionless
gas_pressure = 3.0                        # Torr
diffusivity = 1e-11                       # cm^2/s
hours = 4.0
chromium = 0.18
trap_depth = 0.20                         # eV
thermal = KB * temperature
site_volume = lattice**3 / 4
mean_stress = 2 * biaxial_stress / 3
plane_modulus = young / (1 - poisson)
bulk_modulus = young / (3 * (1 - 2 * poisson))


def stress_factor(stress, temp=temperature, volume=partial_volume):
    return np.exp(volume * stress * GPA_NM / (KB * temp))


def open_ensemble(stress, reservoir_shift=0.0):
    """Mean filling from a sum over atoms and integral over volume."""
    sites = 2000
    atoms = np.arange(61)[:, None]
    change = np.linspace(-1.0, 1.6, 2601)[None, :]
    bias = thermal * np.log(fraction_zero / (1 - fraction_zero))
    elastic = (bulk_modulus * GPA_NM / (2 * sites * site_volume)
               * (change - atoms * partial_volume)**2)
    log_weight = (gammaln(sites + 1) - gammaln(atoms + 1)
                  - gammaln(sites - atoms + 1)
                  + (atoms * (bias + reservoir_shift) - elastic
                     + stress * GPA_NM * change) / thermal)
    weight = np.exp(log_weight - logsumexp(log_weight))
    return np.sum(weight * atoms) / sites


ensemble_zero = open_ensemble(0.0)
ensemble_ratios = {}
for test_stress in (-1.0, mean_stress, 1.0):
    filling = open_ensemble(test_stress)
    ensemble_ratios[test_stress] = filling / ensemble_zero
    odds_ratio = (filling / (1 - filling)
                  / (ensemble_zero / (1 - ensemble_zero)))
    assert abs(odds_ratio / stress_factor(test_stress) - 1) < 1e-6
    assert abs(ensemble_ratios[test_stress]
               / stress_factor(test_stress) - 1) < 0.005

# Pressure of N2 that gives the stressed filling without stress.
target = open_ensemble(mean_stress)
log_pressure = brentq(
    lambda x: open_ensemble(0.0, thermal * x / 2) - target, -2, 2)
pressure_ratio = np.exp(log_pressure)
assert abs(pressure_ratio / stress_factor(mean_stress)**2 - 1) < 1e-6

# A layer clamped in its plane, with nitrogen's own stress included.
self_energy = (2 * plane_modulus * GPA_NM * partial_volume**2
               / (9 * site_volume))


def clamped_formula(start, initial_biaxial):
    strength = self_energy / thermal
    driven = start * stress_factor(2 * initial_biaxial / 3)
    return lambertw(strength * driven).real / strength


def clamped_sum(start, initial_biaxial):
    sites = 100000
    atoms = np.arange(3001)
    strain = initial_biaxial / plane_modulus
    misfit = atoms * partial_volume / (3 * site_volume * sites)
    elastic = (sites * site_volume * plane_modulus * GPA_NM
               * (strain - misfit)**2)
    log_weight = (gammaln(sites + 1) - gammaln(atoms + 1)
                  - gammaln(sites - atoms + 1)
                  + atoms * np.log(start / (1 - start))
                  - elastic / thermal)
    return np.exp(log_weight - logsumexp(log_weight)) @ atoms / sites


for start in (fraction_zero, 0.005):
    for initial in (0.0, biaxial_stress):
        direct = clamped_sum(start, initial)
        assert abs(direct / clamped_formula(start, initial) - 1) < 0.003
clamped_fraction = clamped_formula(fraction_zero, biaxial_stress)
own_biaxial = (-plane_modulus * partial_volume * clamped_fraction
               / (3 * site_volume))

# Chromium-neighbour traps share the reservoir with ordinary sites.
trap_share = 1 - (1 - chromium)**6


def trap_filling(level, stress, trap_volume_ratio):
    drive = partial_volume * stress * GPA_NM
    free = 1 / (1 + np.exp(-(level + drive) / thermal))
    trapped = 1 / (1 + np.exp(
        -(level + trap_depth + trap_volume_ratio * drive) / thermal))
    return (1 - trap_share) * free + trap_share * trapped


trap_level = brentq(
    lambda x: trap_filling(x, 0, 1) - fraction_zero, -3, 1)
trap_same = trap_filling(trap_level, mean_stress, 1.0) / fraction_zero
trap_small = trap_filling(trap_level, mean_stress, 0.9) / fraction_zero
factor = stress_factor(mean_stress)
assert abs(trap_same / factor - 1) < 0.005

stiffness_term = (site_volume * biaxial_stress**2 / plane_modulus
                  * GPA_NM / thermal)
gas_term = (partial_volume * 1e-27 * gas_pressure * const.torr
            / (const.k * temperature))
depth = np.sqrt(diffusivity * hours * 3600) * 1e4
doubling_stress = thermal * np.log(2) / (partial_volume * GPA_NM)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("STEEL EXAMPLE, illustrative inputs")
show("Temperature", temperature, "K")
show("Lattice constant", lattice, "nm")
show("Host volume per site", site_volume, "nm^3")
show("Partial atomic volume V", partial_volume, "nm^3")
show("Stress-free site fraction", fraction_zero)
show("Biaxial stress", biaxial_stress, "GPa")
show("Mean stress", mean_stress, "GPa")
show("Young modulus", young, "GPa")
show("Poisson ratio", poisson)
show("Biaxial modulus", plane_modulus, "GPa")
show("Thermal energy", thermal, "eV")
show("V times mean stress", partial_volume * mean_stress * GPA_NM, "eV")
show("Exponent", np.log(factor))
show("Solubility factor", factor)
show("Stressed site fraction", fraction_zero * factor)
show("Equivalent N2 pressure ratio", pressure_ratio)
show("Mean stress that doubles solubility", doubling_stress, "GPa")
show("Factor at 600 K", stress_factor(mean_stress, 600))
show("Factor at 800 K", stress_factor(mean_stress, 800))
show("Factor at mean stress -1 GPa", stress_factor(-1))
show("Factor at mean stress +1 GPa", stress_factor(1))
print("NEGLECTED EFFECTS")
show("Factor with site blocking, explicit sum",
     ensemble_ratios[mean_stress])
show("Self-stress energy Lambda", self_energy, "eV")
show("Clamped-layer site fraction", clamped_fraction)
show("Clamped-layer factor", clamped_fraction / fraction_zero)
show("Nitrogen's own biaxial stress", own_biaxial, "GPa")
show("Stiffness term/kBT, unit relative slope", stiffness_term, "", 3)
show("Chromium atomic fraction", chromium)
show("Sites with a chromium neighbour", trap_share)
show("Chosen trap depth", trap_depth, "eV")
show("Factor with traps of equal V", trap_same)
show("Factor with trap V smaller by 10%", trap_small)
show("Factor if all V are larger by 10%",
     stress_factor(mean_stress, volume=1.1 * partial_volume))
show("Total gas pressure", gas_pressure, "Torr")
show("Gas-pressure work/kBT", gas_term, "", 3)
show("Assumed diffusivity", diffusivity, "cm^2/s")
show("Treatment time", hours, "h")
show("Diffusion length sqrt(D t)", depth, "um", 3)
print("SPRING-CRYSTAL TESTS")
show("fcc relaxed insertion volume", fcc_volume, "angstrom^3")
show("fcc predicted shift, mean 0.2 GPa", fcc_expected * 1e3, "meV")
show("fcc odd shift, hydrostatic 0.2 GPa", hydro_odd * 1e3, "meV")
show("fcc odd shift, uniaxial 0.6 GPa", uni_odd * 1e3, "meV")
show("fcc even shift, hydrostatic", hydro_even * 1e3, "meV", 3)
show("fcc even shift, uniaxial", uni_even * 1e3, "meV", 3)
show("bcc expansion component x", bcc_volumes[0], "angstrom^3")
show("bcc expansion component z", bcc_volumes[2], "angstrom^3")
show("bcc odd shift, 0.3 GPa along x", bcc_shift[0] * 1e3, "meV")
show("bcc odd shift, 0.3 GPa along z", bcc_shift[2] * 1e3, "meV")
print("checks complete")
```

Running it gives:

```
STEEL EXAMPLE, illustrative inputs
Temperature: 700 K
Lattice constant: 0.36 nm
Host volume per site: 0.011664 nm^3
Partial atomic volume V: 0.008 nm^3
Stress-free site fraction: 0.001
Biaxial stress: 0.3 GPa
Mean stress: 0.2 GPa
Young modulus: 170 GPa
Poisson ratio: 0.3
Biaxial modulus: 242.86 GPa
Thermal energy: 0.060321 eV
V times mean stress: 0.0099864 eV
Exponent: 0.16555
Solubility factor: 1.18
Stressed site fraction: 0.00118
Equivalent N2 pressure ratio: 1.3925
Mean stress that doubles solubility: 0.83737 GPa
Factor at 600 K: 1.2131
Factor at 800 K: 1.1559
Factor at mean stress -1 GPa: 0.43702
Factor at mean stress +1 GPa: 2.2882
NEGLECTED EFFECTS
Factor with site blocking, explicit sum: 1.1798
Self-stress energy Lambda: 1.8482 eV
Clamped-layer site fraction: 0.0011396
Clamped-layer factor: 1.1396
Nitrogen's own biaxial stress: -0.063271 GPa
Stiffness term/kBT, unit relative slope: 0.000447
Chromium atomic fraction: 0.18
Sites with a chromium neighbour: 0.69599
Chosen trap depth: 0.2 eV
Factor with traps of equal V: 1.1798
Factor with trap V smaller by 10%: 1.1607
Factor if all V are larger by 10%: 1.1997
Total gas pressure: 3 Torr
Gas-pressure work/kBT: 3.31e-07
Assumed diffusivity: 1e-11 cm^2/s
Treatment time: 4 h
Diffusion length sqrt(D t): 3.79 um
SPRING-CRYSTAL TESTS
fcc relaxed insertion volume: 4.5214 angstrom^3
fcc predicted shift, mean 0.2 GPa: -5.6441 meV
fcc odd shift, hydrostatic 0.2 GPa: -5.6441 meV
fcc odd shift, uniaxial 0.6 GPa: -5.6452 meV
fcc even shift, hydrostatic: 0.00606 meV
fcc even shift, uniaxial: 0.171 meV
bcc expansion component x: -0.44936 angstrom^3
bcc expansion component z: 2.1498 angstrom^3
bcc odd shift, 0.3 GPa along x: 0.84141 meV
bcc odd shift, 0.3 GPa along z: -4.0253 meV
checks complete
```
